# Coupled plasmon and longitudinal phonon modes in n-type gallium arsenide: verification in Python

```python
"""Coupled plasmon-phonon modes of n-type GaAs at long wavelength.
Result under test: the bare plasmon meets the longitudinal phonon at
  n_c = eps0*eps_inf*m*(E_L/hbar)^2/e^2,
and the coupled modes there are E_L*sqrt(1 -/+ sqrt(1-eps_inf/eps_s)).
E_L, E_T: longitudinal and transverse phonon energies (meV);
eps_inf, eps_s: electronic and static permittivities; m: electron mass;
n: electron density (m^-3 inside the program, cm^-3 in the output).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

e, hbar, eps0 = sc.e, sc.hbar, sc.epsilon_0
meV = 1e-3 * e
mass_ratio, eps_inf, E_L = 0.067, 10.9, 36.0
eps_s = 12.9                       # rough GaAs value, added input
m = mass_ratio * sc.m_e
E_T = E_L * np.sqrt(eps_inf / eps_s)


def plasmon_squared(n):
    """Squared bare plasmon energy in meV^2."""
    return n * e**2 / (eps0 * eps_inf * m) * (hbar / meV)**2


def coupled_modes(p2):
    """Closed formula for lower and upper mode, p2 in meV^2."""
    total = E_L**2 + p2
    root = np.sqrt(total**2 - 4 * p2 * E_T**2)
    return np.sqrt((total - root) / 2), np.sqrt((total + root) / 2)


def modes_at_crossing(static):
    c = np.sqrt(1 - eps_inf / static)
    return E_L * np.sqrt(1 - c), E_L * np.sqrt(1 + c)


n_c = eps0 * eps_inf * m * (E_L * meV / hbar)**2 / e**2
E_low, E_up = modes_at_crossing(eps_s)

# Force law in SI units: ion pairs (displacement u) and electrons (x).
pair_density = 4 / (0.565e-9)**3               # rough lattice constant
pair_mass = 69.72 * 74.92 / (69.72 + 74.92) * sc.atomic_mass
w_T = E_T * meV / hbar
Z = np.sqrt((eps_s - eps_inf) * eps0 * pair_mass * w_T**2
            / (pair_density * e**2))


def acceleration(u, x, n):
    polarization = pair_density * Z * e * u - n * e * x
    field = -polarization / (eps0 * eps_inf)
    return [-w_T**2 * u + Z * e * field / pair_mass, -e * field / m]


def force_law_modes(n):
    """Mode energies (meV) and electron shares of kinetic energy."""
    A = -np.array([acceleration(1.0, 0.0, n), acceleration(0.0, 1.0, n)]).T
    values, vectors = np.linalg.eig(A)
    order = np.argsort(values.real)
    values, vectors = values.real[order], vectors.real[:, order]
    lattice = pair_density * pair_mass * vectors[0]**2
    electron = n * m * vectors[1]**2
    return hbar * np.sqrt(values) / meV, electron / (lattice + electron)


def permittivity(E, n, gamma=0.0):
    """Total permittivity; E and collision energy gamma in meV."""
    w, g = E * meV / hbar, gamma * meV / hbar
    lattice = (eps_s - eps_inf) * E_T**2 / (E_T**2 - E**2)
    return eps_inf + lattice - n * e**2 / (eps0 * m * w * (w + 1j * g))


# Lattice alone must vibrate at E_L when the ions carry the charge Z.
lattice_only = hbar * np.sqrt(-acceleration(1.0, 0.0, 0.0)[0]) / meV
assert abs(lattice_only - E_L) < 1e-9 * E_L

# Modes from force law and from zeros of the permittivity.
for n in (1e23, 3e23, n_c, 2e24):
    formula = np.array(coupled_modes(plasmon_squared(n)))
    mechanical, _ = force_law_modes(n)
    zeros = [brentq(lambda E: permittivity(E, n).real, 0.5, E_T - 1e-7),
             brentq(lambda E: permittivity(E, n).real, E_L, 500.0)]
    assert np.allclose(formula, mechanical, rtol=1e-7)
    assert np.allclose(formula, zeros, rtol=1e-7)
mech_c, share_c = force_law_modes(n_c)
assert np.allclose(mech_c, [E_low, E_up], rtol=1e-7)

# Crossing density found as the density of equal energy shares.
n_equal = brentq(lambda n: force_law_modes(n)[1][1] - 0.5, 1e23, 3e24)
assert abs(n_equal / n_c - 1) < 1e-6


# Least splitting found by search on the force law.
def splitting(n):
    energies = force_law_modes(n)[0]
    return energies[1] - energies[0]


search = minimize_scalar(lambda r: splitting(r * n_c), bounds=(0.3, 2.0),
                         method="bounded", options={"xatol": 1e-8})
assert abs(search.x - eps_inf / eps_s) < 1e-4
gap_min = np.sqrt(E_L**2 - E_T**2)
assert abs(search.fun - gap_min) < 1e-6 * gap_min

# Limits of low and high density.
assert abs(force_law_modes(1e20)[0][1] / E_L - 1) < 1e-4
assert abs(force_law_modes(1e28)[0][0] / E_T - 1) < 1e-4


# Collisions of the electrons: complex mode energies.
def damped_modes(n, gamma):
    p2 = plasmon_squared(n)
    roots = np.roots([1, 1j * gamma, -(E_L**2 + p2),
                      -1j * gamma * E_L**2, p2 * E_T**2])
    roots = roots[roots.real > 1e-6]
    return roots[np.argsort(roots.real)]


mobility = 3000.0                               # cm^2/Vs, rough
gamma = hbar * e / (m * mobility * 1e-4) / meV
damped = damped_modes(n_c, gamma)
assert len(damped) == 2
assert max(abs(permittivity(E, n_c, gamma)) for E in damped) < 1e-8
weak = damped_modes(3e23, 0.01)
assert np.allclose(-2 * weak.imag, 0.01 * force_law_modes(3e23)[1],
                   rtol=1e-3)

# Nonparabolic band E(1+alpha*E) = hbar^2 k^2/(2m) at temperature T.
T, gap = 300.0, 1.42                            # K, eV (rough)
kT = sc.k * T / e
alpha = (1 - mass_ratio)**2 / gap
energy = np.linspace(0, 1.0, 20001)
prefactor = (2 * m * e / hbar**2)**1.5 / (3 * np.pi**2)


def integrate(values, grid):
    return np.sum((values[1:] + values[:-1]) * np.diff(grid)) / 2


def electron_gas(mu, a):
    """Density and mean of m/m_optical for chemical potential mu (eV)."""
    edge = 1 / (4 * kT * np.cosh((energy - mu) / (2 * kT))**2)
    weight = (energy * (1 + a * energy))**1.5 * edge
    norm = integrate(weight, energy)
    inverse = integrate(weight / (1 + 2 * a * energy), energy) / norm
    return prefactor * norm, inverse


def mean_energy(mu):
    """Mean kinetic energy (eV) in the parabolic band."""
    edge = 1 / (4 * kT * np.cosh((energy - mu) / (2 * kT))**2)
    return 0.6 * (integrate(energy**2.5 * edge, energy)
                  / integrate(energy**1.5 * edge, energy))


mu_np = brentq(lambda mu: electron_gas(mu, alpha)[0] - n_c, -0.2, 0.3)
inverse_np = electron_gas(mu_np, alpha)[1]
mass_optical = mass_ratio / inverse_np
modes_np = coupled_modes(plasmon_squared(n_c) * inverse_np)
mu_shift = brentq(lambda mu: np.prod(electron_gas(mu, alpha)) - n_c,
                  -0.2, 0.3)
n_shift = electron_gas(mu_shift, alpha)[0]

# Direct thermal average of the band curvature over occupied states.
s = np.linspace(0, 1.2, 20001)                  # s^2 = hbar^2 k^2/(2m)
slope = 1 / np.sqrt(1 + 4 * alpha * s**2)
band = (1 / slope - 1) / (2 * alpha)
curvature = slope - (4 / 3) * alpha * s**2 * slope**3
filled = s**2 / (1 + np.exp((band - mu_np) / kT))
direct = integrate(curvature * filled, s) / integrate(filled, s)
assert abs(direct / inverse_np - 1) < 1e-5
density_direct = 3 * prefactor * integrate(filled, s)
assert abs(density_direct / n_c - 1) < 1e-5
assert abs(mean_energy(-0.3) / (1.5 * kT) - 1) < 1e-3

# Finite wave vector of backscattered light.
wavelength, index = 1064e-9, 3.5                # rough index
q = 4 * np.pi * index / wavelength
mu_par = brentq(lambda mu: electron_gas(mu, 0.0)[0] - n_c, -0.2, 0.3)
E_mean = 1e3 * mean_energy(mu_par)
beta = 4 * (hbar * q)**2 / (2 * m) / meV * E_mean   # (hbar q v_rms)^2
p2 = plasmon_squared(n_c)
g = np.sqrt(p2 * (E_L**2 - E_T**2))
modes_q = np.sqrt(np.linalg.eigvalsh([[p2 + beta, g], [g, E_L**2]]))
# Leading correction against the collisionless response of a Fermi sphere.
ratio = 0.1
response = quad(lambda z: 0.75 * (1 - z**2) / (1 - ratio * z)**2, -1, 1)[0]
assert abs(response - 1 / (1 - 0.6 * ratio**2)) < 2e-5

E_F = (hbar * (3 * np.pi**2 * n_c)**(1 / 3))**2 / (2 * m) / meV
to_wavenumber = meV / (sc.h * sc.c * 100)

print(f"Electron mass: {mass_ratio} m0")
print(f"Electronic permittivity: {eps_inf}")
print(f"Static permittivity (added, rough): {eps_s}")
print(f"Longitudinal phonon energy: {E_L:.2f} meV")
print(f"Transverse phonon energy: {E_T:.2f} meV")
print(f"Effective ion charge implied: {Z:.2f} e")
print(f"Crossing density: {n_c*1e-6:.3e} cm^-3")
print(f"Density of equal shares, search: {n_equal*1e-6:.3e} cm^-3")
print(f"Coupling ratio sqrt(1-eps_inf/eps_s): {gap_min/E_L:.4f}")
print(f"Lower mode: {E_low:.2f} meV = {E_low*to_wavenumber:.1f} cm^-1")
print(f"Upper mode: {E_up:.2f} meV = {E_up*to_wavenumber:.1f} cm^-1")
print(f"Electron share, lower mode: {share_c[0]:.3f}")
print(f"Electron share, upper mode: {share_c[1]:.3f}")
print(f"Splitting at crossing: {E_up-E_low:.2f} meV")
print(f"Least splitting: {gap_min:.2f} meV")
print(f"Density of least splitting: {search.x*n_c*1e-6:.3e} cm^-3")
print("Density cm^-3, bare plasmon, lower, upper (meV), upper e-share:")
for n in (1e23, 3e23, n_c, 2e24, 5e24):
    low, up = coupled_modes(plasmon_squared(n))
    print(f"  {n*1e-6:.2e} {np.sqrt(plasmon_squared(n)):.2f} {low:.2f} "
          f"{up:.2f} {force_law_modes(n)[1][1]:.3f}")
for trial in (12.7, 13.1):
    low, up = modes_at_crossing(trial)
    print(f"Modes if static permittivity {trial}: {low:.2f}, {up:.2f} meV")
print(f"Mobility (rough): {mobility:.0f} cm^2/Vs")
print(f"Collision energy gamma: {gamma:.2f} meV")
print(f"Damped modes: {damped[0].real:.2f}, {damped[1].real:.2f} meV")
print(f"Full widths: {-2*damped[0].imag:.2f}, {-2*damped[1].imag:.2f} meV")
print(f"Temperature: {T:.0f} K, kT: {1e3*kT:.2f} meV")
print(f"Fermi energy at 0 K, parabolic: {E_F:.1f} meV")
print(f"Chemical potential at 300 K, parabolic: {1e3*mu_par:.1f} meV")
print(f"Band gap (rough): {gap} eV, alpha: {alpha:.3f} per eV")
print(f"Optical mass, nonparabolic: {mass_optical:.4f} m0")
print(f"Crossing density, nonparabolic: {n_shift*1e-6:.3e} cm^-3")
print(f"Modes at n_c, nonparabolic: {modes_np[0]:.2f}, "
      f"{modes_np[1]:.2f} meV")
print(f"Light: {wavelength*1e9:.0f} nm, refractive index {index}")
print(f"Wave vector in backscattering: {q*1e-2:.3e} cm^-1")
print(f"Mean electron energy at 300 K: {E_mean:.1f} meV")
print(f"hbar*q*v_rms: {np.sqrt(beta):.2f} meV")
print(f"Modes at this wave vector: {modes_q[0]:.2f}, {modes_q[1]:.2f} meV")
print(f"Expansion ratio (hbar q v_rms/E)^2: lower {beta/E_low**2:.3f}, "
      f"upper {beta/E_up**2:.3f}")
print("checks complete")
```

Printed output:

```
Electron mass: 0.067 m0
Electronic permittivity: 10.9
Static permittivity (added, rough): 12.9
Longitudinal phonon energy: 36.00 meV
Transverse phonon energy: 33.09 meV
Effective ion charge implied: 2.17 e
Crossing density: 6.864e+17 cm^-3
Density of equal shares, search: 6.864e+17 cm^-3
Coupling ratio sqrt(1-eps_inf/eps_s): 0.3937
Lower mode: 28.03 meV = 226.1 cm^-1
Upper mode: 42.50 meV = 342.8 cm^-1
Electron share, lower mode: 0.500
Electron share, upper mode: 0.500
Splitting at crossing: 14.47 meV
Least splitting: 14.17 meV
Density of least splitting: 5.800e+17 cm^-3
Density cm^-3, bare plasmon, lower, upper (meV), upper e-share:
  1.00e+17 13.74 12.47 36.46 0.028
  3.00e+17 23.80 20.84 37.79 0.133
  6.86e+17 36.00 28.03 42.50 0.500
  2.00e+18 61.45 31.95 63.65 0.909
  5.00e+18 97.16 32.70 98.32 0.974
Modes if static permittivity 12.7: 28.43, 42.24 meV
Modes if static permittivity 13.1: 27.66, 42.74 meV
Mobility (rough): 3000 cm^2/Vs
Collision energy gamma: 5.76 meV
Damped modes: 28.11, 42.30 meV
Full widths: 2.90, 2.86 meV
Temperature: 300 K, kT: 25.85 meV
Fermi energy at 0 K, parabolic: 42.4 meV
Chemical potential at 300 K, parabolic: 25.9 meV
Band gap (rough): 1.42 eV, alpha: 0.613 per eV
Optical mass, nonparabolic: 0.0736 m0
Crossing density, nonparabolic: 7.555e+17 cm^-3
Modes at n_c, nonparabolic: 27.34, 41.57 meV
Light: 1064 nm, refractive index 3.5
Wave vector in backscattering: 4.134e+05 cm^-1
Mean electron energy at 300 K: 49.3 meV
hbar*q*v_rms: 13.84 meV
Modes at this wave vector: 29.54, 43.71 meV
Expansion ratio (hbar q v_rms/E)^2: lower 0.244, upper 0.106
checks complete
```
